\section*{How many decades does reaction-diffusion recovery take?}

\section*{Problem}

Negative bias and heat shift the threshold voltage of a p-channel silicon transistor. Part of the shift recovers when the stress is removed. Let the stress last $t_s$ and the recovery $t_r$, and define
\[
x=\frac{t_r}{t_s},\qquad
r=\frac{\text{drift remaining after }t_r}{\text{drift at the end of stress}} .
\]
The reaction-diffusion picture attributes the drift to interface traps, each created when a silicon--hydrogen bond breaks and its hydrogen diffuses away. Returning hydrogen removes the traps. A simple approximation for this recovery is
\begin{equation}
r(x)=\frac{1}{1+\sqrt{x}} .
\label{eq:approx}
\end{equation}

\begin{enumerate}
\item[(a)] Over how many decades of recovery time does $r$ fall from 0.9 to 0.1? Does the answer depend on $t_s$?
\item[(b)] Replace $\sqrt x$ by $Bx^b$, with $B,b>0$. Which of the two constants changes the width? For the original curve, where is the fall per decade steepest?
\item[(c)] Take $t_s=1000$ s, an initial drift of 50 mV and an equivalent oxide thickness of 2 nm. Find the trap density and the two crossing times.
\item[(d)] Derive the recovery law for hydrogen diffusing in a half-space, and decide how much of the answer to (a) is due to the approximation.
\end{enumerate}

\section*{Hints}

\begin{enumerate}
\item[(a)] Solve for $x$ before inserting numbers. A number of decades is the base-ten logarithm of a ratio of times.
\item[(b)] Write $\sqrt x=e^{(\ln x)/2}$ and differentiate with respect to $\ln x$.
\item[(c)] Treat the trapped charge as a sheet at the interface, with one elementary charge per trap.
\item[(d)] Follow hydrogen released a time $s$ before the end of stress. Find the probability that it has not returned by $t_r$, then average over $s$.
\end{enumerate}

\section*{Solution}

\subsection*{(a) The width}

Equation~\eqref{eq:approx} gives $1+\sqrt x=1/r$, so
\begin{equation}
\sqrt{x}=\frac{1-r}{r},\qquad x=\left(\frac{1-r}{r}\right)^2 .
\label{eq:inverse}
\end{equation}
At $r=0.9$ the bracket is $1/9$, and at $r=0.1$ it is 9. Therefore
\[
x_{90}=\frac1{81},\qquad x_{10}=81,\qquad
\frac{x_{10}}{x_{90}}=81^2=6561,
\]
\begin{equation}
\log_{10}\frac{x_{10}}{x_{90}}=4\log_{10}9=3.82 .
\end{equation}
The fall takes 3.8 decades. Since $t_r=xt_s$, the stress time cancels from the ratio. A longer stress moves the curve along the logarithmic time axis without stretching it.

\subsection*{(b) Shift, stretch and slope}

For $r=1/(1+Bx^b)$ the same inversion gives $Bx^b=(1-r)/r$. Hence $x_{90}^b=1/(9B)$ and $x_{10}^b=9/B$. On division $B$ cancels:
\begin{equation}
\left(\frac{x_{10}}{x_{90}}\right)^b=81
\quad\Longrightarrow\quad
\log_{10}\frac{x_{10}}{x_{90}}=\frac{2\log_{10}9}{b}.
\label{eq:general}
\end{equation}
The prefactor shifts the curve; the exponent sets its width. For $b=1/2$ the result of (a) returns.

With $\ell=\ln x$ the original curve is $r=1/(1+e^{\ell/2})$, and
\begin{equation}
\frac{dr}{d\ell}=-\frac12\,\frac{e^{\ell/2}}{(1+e^{\ell/2})^2}
=-\frac{r(1-r)}{2},
\end{equation}
because $1-r=e^{\ell/2}/(1+e^{\ell/2})$. The product $r(1-r)$ is largest at $r=1/2$, which means $x=1$. The steepest fall is thus $1/8$ per unit of $\ln x$, or $(\ln 10)/8=0.288$ per decade. It occurs when recovery has lasted as long as stress.

\subsection*{(c) Numbers}

The oxide capacitance per area is
\[
C_{\rm ox}=\frac{3.9\,\varepsilon_0}{2\ \mathrm{nm}}
=1.73\times10^{-2}\ \mathrm{F/m^2},
\]
so, if the whole drift is due to a sheet at the interface with one elementary charge per trap, the trap density at the end of stress is
\[
N_s=\frac{C_{\rm ox}\,(0.050\ \mathrm V)}{e}
=5.4\times10^{15}\ \mathrm{m^{-2}}
=5.4\times10^{11}\ \mathrm{cm^{-2}} .
\]
The crossing times are $1000\ \mathrm s/81=12.3$ s, when 45 mV remain, and $81\times1000\ \mathrm s=81\,000$ s, or 22.5 h, when 5 mV remain. Over a slightly wider range of times, the approximation gives:

\begin{center}
\begin{tabular}{lcccccc}
\hline
$t_r$ (s) & 1 & 10 & $10^2$ & $10^3$ & $10^4$ & $10^5$\\
drift (mV) & 48.5 & 45.5 & 38.0 & 25.0 & 12.0 & 4.5\\
\hline
\end{tabular}
\end{center}

A first reading 1 s after stress would miss 3.1 percent of the initial drift; one after 1 ms would miss 0.1 percent. On this curve, very little happens at short times.

\subsection*{(d) The diffusion model behind the approximation}

\paragraph{Growth under stress.} Let $N$ be the trap density and $C(y,t)$ the concentration of hydrogen, counted in atoms, at distance $y$ from the interface. While few of the available bonds are broken, they break at a constant rate $G$. Repassivation has the rate $KN^pC(0)$, with $p=1$ for atomic hydrogen and $p=2$ for molecules, which must supply two traps. If diffusion is the slow step, the two rates nearly balance and $N^pC(0)$ is constant. Each trap has released one hydrogen atom, which has spread over a depth of order $\sqrt{Dt}$, so $N\sim C(0)\sqrt{Dt}$. Eliminating $C(0)$,
\begin{equation}
N^{p+1}\propto\sqrt{Dt}
\quad\Longrightarrow\quad
N\propto t^{n},\qquad n=\frac{1}{2(p+1)} .
\end{equation}
This is $n=1/4$ for atoms and $n=1/6$ for molecules.

\paragraph{Survival of one release.} The hydrogen flux leaving the interface is $dN/dt$. Diffusion is linear, so the profile is a sum of contributions from all release times. Hydrogen of age $s$ at the end of stress has the half-Gaussian distribution
\[
P(y)=\frac{e^{-y^2/4Ds}}{\sqrt{\pi Ds}},\qquad y>0 .
\]
During recovery $G=0$, and the interface is taken to absorb hydrogen as soon as it arrives. An image source of opposite sign then gives the probability that hydrogen starting at $y$ is still absent from the interface after $t_r$, namely $\operatorname{erf}(y/\sqrt{4Dt_r})$.

The average over $y$ can be done geometrically. Let $Z_1,Z_2$ be independent standard normal variables. Then $y$ is distributed as $\sqrt{2Ds}\,|Z_1|$, and the error function is the probability that $\sqrt{2Dt_r}\,|Z_2|<y$. Survival therefore means $|Z_2|/|Z_1|<\sqrt{s/t_r}$. The point $(|Z_1|,|Z_2|)$ has a uniformly distributed polar angle between 0 and $\pi/2$, so
\begin{equation}
S(s,t_r)=\frac2\pi\arctan\sqrt{\frac{s}{t_r}} .
\end{equation}

\paragraph{Average over release times.} Put $u=s/t_s$. From $N\propto t^n$, the fraction of traps already present at age $u$ is $(1-u)^n$, so the ages have density $n(1-u)^{n-1}$. Every hydrogen atom still absent leaves one trap, and
\begin{equation}
r(x)=\frac{2}{\pi}\int_0^1 n(1-u)^{n-1}
\arctan\sqrt{\frac{u}{x}}\;du .
\label{eq:integral}
\end{equation}

\paragraph{Two limits.} For $x\ll1$ use $\arctan z=\pi/2-\arctan(1/z)$ and then $\arctan\sqrt{x/u}\simeq\sqrt{x/u}$. For $x\gg1$ use $\arctan\sqrt{u/x}\simeq\sqrt{u/x}$. With the beta function $\mathrm B$, the leading terms are
\begin{align}
1-r&\simeq a\sqrt x, & a&=\frac{2n}{\pi}\,\mathrm B\!\left(n,\tfrac12\right),\\
r&\simeq \frac{c}{\sqrt x}, & c&=\frac{2n}{\pi}\,\mathrm B\!\left(n,\tfrac32\right).
\end{align}
For atoms $a=0.835$ and $c=0.556$. Equation~\eqref{eq:approx} has the correct power of $x$ at both ends, but replaces both prefactors by 1. It starts to fall too early and finishes too late.

The full integral for atoms gives $x_{90}=0.0156$ and $x_{10}=30.4$, a width of 3.29 decades. For molecules the width is 3.27 decades. In the example, with atoms, the crossings lie at 15.6 s and 8.4 h instead of 12.3 s and 22.5 h. The approximation thus adds about half a decade, mostly at the late end. For $x$ between 0.001 and 100 it differs from the atomic integral by at most 0.073 of the initial drift.

Equation~\eqref{eq:integral} was tested against a numerical solution of the coupled reaction and diffusion equations. In units of $t_s$ for time and $\sqrt{Dt_s}$ for length, the inputs were $G=K=10^4$ and a depth of 80. Over the same range of $x$, the two values of $r$ agreed to about $10^{-4}$ for both species. Instant absorption holds only after a short reaction-limited start: for atoms with this $K$, $1-r$ grows nearly linearly in $x$, not as $\sqrt x$, well below $x\approx10^{-8}$. For molecules with the rate $KN^2C(0)$ and this $K$ it also fails at very late times, because $KN^2$ falls quickly: the local power of $x$ weakens from $-1/2$ to about $-0.44$ at $x=10^6$ and $-0.34$ at $x=10^8$. This depends on the rate law: with $KN\sqrt{C(0)}$, which gives the same $n=1/6$ and the same width, the power stays $-1/2$ up to $x=10^8$.

\paragraph{Comparison with real transistors.} The stress time, drift and thickness in (c) are round values in the rough range of accelerated tests on thin oxynitride gates. Measured recovery in such devices is much broader than the model's: it typically extends from microseconds or less to days or more, roughly linearly in the logarithm of time. Hydrogen returning by normal diffusion, with a single $D$, from a half-space therefore cannot account for all of the drift. A slow interface reaction can widen the curve, to about 4.2 decades for atoms with $KN\approx0.05$ and about 5 decades for molecules with $KN^2\approx0.2$ at the end of stress (scaled units), but it moves $x_{90}$ later, to about 7 and 1, and so does not supply the early recovery. This does not exclude dispersive transport: for hops with waiting times distributed as $t^{-1-\alpha}$ and all hydrogen released at the start of stress, the width is about 4.4 decades for $\alpha=0.5$ and about 6.7 for $\alpha=0.3$. This widening lies entirely at the late end: $x_{90}$ moves later, from 0.025 for normal diffusion to about 0.27 and 0.73, so this model does not give recovery at very short times either. A widely used explanation, not derived here, adds charge trapped in the oxide with widely spread emission times; Variation 2 shows how an assumed spread of such times sets the width.

The other assumptions change the width in different ways. If the breakable bonds are exhausted at the very start of stress, then $n\to0$ and the width is 3.20 decades. The half-space is also doubtful. With an assumed $D=10^{-14}\ \mathrm{cm^2/s}$, $\sqrt{Dt}$ is 32 nm at the end of stress but 285 nm after 81\,000 s, beyond a gate stack of 100 nm. With the fast interface reaction of the test above, $K=10^4$, the stack acts as follows. If its far side is sealed, atomic hydrogen is turned back and the width shrinks to about 2.6 decades. If hydrogen escapes there, 31 percent of the drift is still present at $x=1000$, because the escaped atoms cannot repassivate their traps; the 10 percent level is then never reached. The one-dimensional treatment also needs a diffusion length larger than the distance between traps. With the density of (c) that distance is about 14 nm, while this $D$ gives $\sqrt{Dt_r}$ of only 4 nm at the 90 percent time. Instant absorption asks for more. If each trap is a hemispherical sink of radius $a_c$ and hydrogen does not travel along the interface, the steady capture rate per area of dilute, diffusion-limited sinks is about $2\pi a_cDN\,C(0)$, so the interface absorbs fully only for $\sqrt{Dt}\gg1/(2\pi a_cN)$. For $a_c=0.5$ nm this length is about 60 nm, larger than $\sqrt{Dt_s}$; in the scaled units $KN$ is then about 0.5, against $10^4$ in the test above. With such a rate the local growth exponent at the end of stress is about 0.7, and in a half-space $x_{90}\approx0.3$, $x_{10}\approx10^3$, and the width is about 3.6 decades. Since $N$ falls during recovery, $KN\sqrt{x}$ stays below 3 up to $x=10^5$, so full absorption is not reached by waiting. With this rate and the 100 nm stack, the sealed width is about 2.3 decades, and about 58 percent of the drift remains if hydrogen escapes. For this $D$ neither the growth law nor the crossing times of (d) lie in the regime of the model. With this $a_c$, $N_s$ and stack no other $D$ helps: full absorption at the 90 percent time needs $D\gg(60\ \mathrm{nm})^2/15.6\ \mathrm{s}\approx2\times10^{-12}\ \mathrm{cm^2/s}$, while a half-space up to the 10 percent time needs $D\ll(100\ \mathrm{nm})^2/8.4\ \mathrm{h}\approx3\times10^{-15}\ \mathrm{cm^2/s}$.

\section*{Variation 1: a permanent part}

\emph{Suppose 5 percent of the initial drift never recovers and the rest follows equation~\eqref{eq:approx}. What is the new width?}

Let $P=0.05$ and let $R=P+(1-P)r$ be the total remaining fraction. Then $r=(R-P)/(1-P)$ and $1-r=(1-R)/(1-P)$, so
\begin{equation}
\sqrt x=\frac{1-r}{r}=\frac{1-R}{R-P}.
\end{equation}
At $R=0.9$ this is $0.1/0.85=0.118$; at $R=0.1$ it is $0.9/0.05=18$. The ratio is 153, and the width is $2\log_{10}153=4.37$ decades. For $t_s=1000$ s the 10 percent point moves from 22.5 h to $324\times1000$ s, or 90 h. As $P$ approaches 0.1 the denominator vanishes at $R=0.1$ and the width diverges. A permanent part can therefore widen the window without a smaller exponent $b$, but only slowly and almost only at the late end: five decades need $P=0.077$ and 9.6 decades need $P=0.0999$, while $x_{90}$ stays below $1/64$. It cannot produce recovery at very short times. In a half-space with an instantly absorbing interface a smaller $D$ would not widen the curve, since $D$ cancels from equation~\eqref{eq:integral}; in a finite stack the width depends on $\sqrt{Dt_s}$ relative to the thickness.

\section*{Variation 2: a flat distribution of emission times}

\emph{Let the drift come from independent traps that emit their charge exponentially, with time constants $\tau$ spread evenly in $\ln\tau$ from $\tau_1=10^{-6}$ s to $\tau_2=10^{6}$ s. All are charged at the end of stress. Find the width.}

The remaining fraction is
\begin{equation}
r(t)=\frac{1}{\ln(\tau_2/\tau_1)}\int_{\tau_1}^{\tau_2}e^{-t/\tau}\,\frac{d\tau}{\tau}
=\frac{E_1(t/\tau_2)-E_1(t/\tau_1)}{\ln(\tau_2/\tau_1)},
\end{equation}
where $E_1(z)=\int_z^\infty e^{-q}\,dq/q$ and the substitution is $q=t/\tau$. For $\tau_1\ll t\ll\tau_2$ the second term is negligible, and $E_1(z)\simeq-\gamma-\ln z$ for small $z$, with Euler's constant $\gamma$. Hence
\begin{equation}
r(t)\simeq\frac{\ln(\tau_2/t)-\gamma}{\ln(\tau_2/\tau_1)} .
\end{equation}
This is a straight line in $\log t$ that falls by $1/12$, or 8.3 percent, per decade. A fall of 0.8 takes $0.8\times12=9.6$ decades, and the full expression also gives 9.6.

A single exponential would need $\log_{10}[\ln 10/\ln(1/0.9)]=1.34$ decades. The diffusion curve is wider than that, yet far narrower than the flat distribution. To imitate 9.6 decades, equation~\eqref{eq:general} would require $b=1.91/9.6=0.20$, whereas normal diffusion in a half-space with an instantly absorbing interface gives $b=1/2$ in both limits. Within that model, adjusting $t_s$ or $B$ cannot close the gap, since neither changes the width. The widths of 1.34, 3.29 and 9.6 decades compared here appear in the numerical output below.

\section*{Table of computed values}
\begin{verbatim}
x at 90 percent remaining: 0.012346
x at 10 percent remaining: 81.000
time ratio: 6561.0
width of approximation: 3.817 decades
steepest fall, at x=1: 28.78 percent per decade
stress time: 1000 s; initial drift: 50.0 mV
equivalent oxide thickness: 2.0 nm
relative permittivity: 3.9
trap density at end of stress: 5.388e+11 cm^-2
time to 90 percent (45.0 mV): 12.35 s
time to 10 percent (5.0 mV): 81000 s = 22.50 h
drift after 1 s recovery: 48.47 mV
drift after 10 s recovery: 45.45 mV
drift after 100 s recovery: 37.99 mV
drift after 1000 s recovery: 25.00 mV
drift after 10000 s recovery: 12.01 mV
drift after 100000 s recovery: 4.55 mV
atoms: n = 0.2500, simulated n = 0.2500
atoms: early prefactor 0.8346, late prefactor 0.5564
atoms: integral gives x90 = 0.01557, x10 = 30.39
atoms: integral width 3.291 decades
atoms: largest |approximation - integral| on x=0.001..100: 0.0730
atoms: largest |simulation - integral|: 0.00011
molecules: n = 0.1667, simulated n = 0.1667
molecules: early prefactor 0.7731, late prefactor 0.5798
molecules: integral gives x90 = 0.01788, x10 = 33.02
molecules: integral width 3.266 decades
molecules: largest |approximation - integral| on x=0.001..100: 0.0640
molecules: largest |simulation - integral|: 0.00011
width for n=0 (early bond exhaustion): 3.201 decades
width of single exponential: 1.340 decades
flat log distribution: emission times 1e-06 to 1e+06 s
flat log distribution over 12 decades: width 9.616 decades
width with 5 percent permanent drift: 4.369 decades
drift lost before first reading at 0.001 s: 0.100 percent
drift lost before first reading at 1 s: 3.065 percent
assumed D: 1e-14 cm2/s; gate stack: 100 nm
sqrt(D*t) at end of stress: 31.6 nm
sqrt(D*t) at 10 percent time: 285 nm
sealed stack, atoms: x90 = 0.01553, x10 = 6.868
sealed stack, atoms: width 2.646 decades
escaping hydrogen, atoms: drift left at x=1000: 31.2 percent
\end{verbatim}
